# Level Shifts from the Dudarev DFT+U Penalty in the Idempotent Limit

## 1. One localized orbital

Take one localized orbital with one spin direction available, a fixed level \(\varepsilon_0\), and occupation \(f\) between 0 and 1. The Dudarev penalty adds a term that vanishes at both integer occupations:

\[
E(f)=\varepsilon_0 f+\frac{\bar U}{2}f(1-f),\qquad \bar U=U-J>0 .
\]

Here \(U\) is the on-site repulsion and \(J\) the exchange parameter. The difference \(\bar U\), called Ueff in the numerical output, is the one parameter that survives. The orbital level is the derivative of the energy with respect to occupation (shown in general in Section 5):

\[
\varepsilon(f)=\frac{dE}{df}=\varepsilon_0+\bar U\left(\tfrac12-f\right).
\]

A filled orbital, \(f=1\), is lowered by \(\bar U/2\), and an empty one, \(f=0\), is raised by \(\bar U/2\). The penalty energy is zero in both cases; its slope is not.

With \(U=0.45\) Ry and \(J=0.05\) Ry, \(\bar U=0.40\) Ry. The penalty is \(0.40/8=0.05\) Ry at \(f=1/2\), and its slopes at the two ends are \(+0.20\) and \(-0.20\) Ry. The shift \(\bar U/2=0.20\) Ry is 2.72 eV.

With several orbitals and a surrounding solid or molecule, two questions arise: what replaces \(f\), and how much of a given Kohn–Sham orbital feels the potential.

## 2. The penalty for a localized shell

Let \(|m\rangle\) be fixed, orthonormal localized orbitals and \(P=\sum_m|m\rangle\langle m|\) their projector. For each spin \(\sigma\), the density matrix and its local block are

\[
\rho_\sigma=\sum_i f_{i\sigma}|\psi_{i\sigma}\rangle\langle\psi_{i\sigma}|,\qquad
(n_\sigma)_{mm'}=\langle m|\rho_\sigma|m'\rangle ,
\]

with \(0\le f_{i\sigma}\le1\). The eigenvalues of \(n_\sigma\) are written \(\lambda_{a\sigma}\), and \(N_\sigma=\sum_a\lambda_{a\sigma}\), \(N=N_\uparrow+N_\downarrow\).

The starting point is a mean-field Hubbard energy with orbital-independent \(U\) and \(J\), evaluated in the eigenbasis of \(n_\sigma\). Opposite spins repel with \(U\), parallel spins in different orbitals with \(U-J\):

\[
E_{\rm Hub}=U N_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma\sum_{a\ne b}\lambda_{a\sigma}\lambda_{b\sigma}.
\]

The DFT functional already contains some of this interaction. The fully localized double counting takes that part to be

\[
E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).
\]

This is a model assumption, not a derived property of the functional. To subtract, use

\[
\sum_{a\ne b}\lambda_{a\sigma}\lambda_{b\sigma}=N_\sigma^2-\sum_a\lambda_{a\sigma}^2,
\qquad
N^2=\sum_\sigma N_\sigma^2+2N_\uparrow N_\downarrow .
\]

Then

\[
\begin{aligned}
E_{\rm Hub}-E_{\rm dc}
={}&UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma\Big(N_\sigma^2-\sum_a\lambda_{a\sigma}^2\Big)\\
&-\frac U2\sum_\sigma N_\sigma^2-UN_\uparrow N_\downarrow+\frac U2\sum_\sigma N_\sigma\\
&+\frac J2\sum_\sigma N_\sigma^2-\frac J2\sum_\sigma N_\sigma .
\end{aligned}
\]

The cross-spin terms cancel. The coefficient of \(N_\sigma^2\) is \((U-J)/2-U/2+J/2=0\), and that of \(N_\sigma\) is \((U-J)/2\). What remains is

\[
E_U=\frac{\bar U}{2}\sum_\sigma\sum_a(\lambda_{a\sigma}-\lambda_{a\sigma}^2)
=\frac{\bar U}{2}\sum_\sigma{\rm Tr}(n_\sigma-n_\sigma^2).
\]

The trace does not depend on the choice of basis within the shell, so an implementation need not diagonalize \(n_\sigma\). It must keep the off-diagonal elements, however. Suppose the orbital \((|1\rangle+|2\rangle)/\sqrt2\) is filled and its partner empty. All four elements of \(n\) are \(1/2\), so \(n^2=n\) and \(E_U=0\). Keeping the diagonal alone would give

\[
\frac{\bar U}{2}\cdot2\left(\frac12-\frac14\right)=\frac{\bar U}{4}=0.10\ {\rm Ry},
\]

a spurious cost for an integer occupation.

## 3. The potential

The spins do not couple in \(E_U\), so the spin label is dropped. For a small change \(dn\), keeping the order of the matrices,

\[
d\,{\rm Tr}(n^2)={\rm Tr}(dn\,n+n\,dn)=2\,{\rm Tr}(n\,dn),
\]

where the last step uses the cyclic property of the trace. Hence

\[
dE_U={\rm Tr}(V\,dn),\qquad V=\bar U\left(\tfrac12\mathbf 1-n\right).
\]

Since the localized orbitals are fixed, \(dn\) is the local block of \(d\rho\), and \(dE_U={\rm Tr}(\hat V d\rho)\) with

\[
\hat V=\sum_{mm'}|m\rangle V_{mm'}\langle m'|=\bar U\left(\tfrac12P-P\rho P\right).
\]

The DFT energy varies as \({\rm Tr}(H\,d\rho)\), where \(H\) is the Kohn–Sham Hamiltonian without the penalty. The orbitals therefore obey \((H+\hat V)\psi_i=\varepsilon_i\psi_i\).

Two conventions matter in code. With complex orbitals, an array that stores \(\sum_i f_i\langle\psi_i|m\rangle\langle m'|\psi_i\rangle\) holds the transpose of the \(n_{mm'}\) used here. In a spin-unpolarized calculation, \(n\) is the matrix of one spin, half of the spin-summed one; otherwise the \(1/2\) in \(V\) has the wrong weight relative to \(n\).

As a check of signs and factors, \(V\) was also obtained by finite differences of the pair sums \(E_{\rm Hub}-E_{\rm dc}\). For three orbitals, one of them filled, its eigenvalues are \(-0.2,\ 0.2,\ 0.2\) Ry.

## 4. The shift of a contained orbital

Let \(\psi_i\) be an eigenstate of \(H\) with level \(\varepsilon_i^0\) and occupation \(f_i\), and let it lie wholly in the localized set: \(P\psi_i=\psi_i\). Because the orbitals are orthonormal, \(\rho\psi_i=f_i\psi_i\). Therefore

\[
P\rho P\psi_i=P\rho\psi_i=f_iP\psi_i=f_i\psi_i ,
\]

and

\[
(H+\hat V)\psi_i=\left[\varepsilon_i^0+\bar U\left(\tfrac12-f_i\right)\right]\psi_i .
\]

The orbital is unchanged and its level moves by \(-\bar U/2\) if filled and \(+\bar U/2\) if empty. No perturbation expansion was made. Containment also makes \(f_i\) an eigenvalue of \(n\), so idempotency need not be assumed separately for this orbital.

The argument holds \(H\) fixed. If other orbitals hybridize with the surroundings, \(\hat V\) can change them and the density, and \(H\) then responds; that response is not part of \(\pm\bar U/2\). In one simple case there is no response. If every orbital lies either wholly inside or wholly outside the localized set, \(\hat V\) changes none of them. With unchanged occupations \(\rho\) is then unchanged, and so is \(H\). The original orbitals remain a self-consistent solution, with shifted levels, though not necessarily the only one.

Containment refers to one shell with one projector \(P\). With several correlated sites the penalty is summed site by site, \(\hat V=\bar U\sum_I\left(\tfrac12P_I-P_I\rho P_I\right)\), and the blocks of \(\rho\) between sites do not enter. An orbital spread over several sites is then not contained in the sense used here, even if it is built from localized orbitals only. In a symmetric dimer with one orbital per site, the bonding combination filled and the antibonding one empty, each site has \(n_I=1/2\), so \(\hat V=0\) and neither level moves. Band states of a partly filled shell are of this kind.

**Model.** One spin channel contains two localized orbitals at \(-0.10\) and \(+0.10\) Ry, mixed by 0.05 Ry, and a ligand orbital at \(-0.60\) Ry. Two electrons are present and \(H\) is held fixed throughout. Without ligand coupling, the localized levels are

\[
\pm\sqrt{0.10^2+0.05^2}=\pm0.1118\ {\rm Ry}.
\]

Call the lower, filled orbital \(a\), the upper, empty one \(b\), and the filled ligand orbital \(L\). The penalty gives

\[
\varepsilon_a=-0.1118-0.20=-0.3118,\qquad
\varepsilon_b=0.1118+0.20=0.3118\ {\rm Ry}.
\]

The ligand level stays at \(-0.60\) Ry. The gap grows from 0.2236 to 0.6236 Ry, that is by \(\bar U=0.40\) Ry or 5.44 eV.

If the localized shell is empty instead and \(L\) is the highest filled level, only the upper edge of the gap moves. The gap then opens by \(\bar U/2=0.20\) Ry. The character of both edges, without and with the penalty, must be known before a gap change is predicted from \(\bar U\). If the penalty pushes a filled localized level from the gap edge to below a filled ligand level, the ligand level becomes the new edge and the gap grows by less than the localized levels move apart.

## 5. Levels and total energy

The lowering of a filled level is not a gain in total energy. For fixed \(H\) the total energy of one spin channel is \(E={\rm Tr}(H\rho)+E_U\), while the band sum is

\[
\sum_i f_i\varepsilon_i={\rm Tr}[(H+\hat V)\rho]={\rm Tr}(H\rho)+{\rm Tr}(Vn).
\]

The term to be removed from the band sum is

\[
\begin{aligned}
{\rm Tr}(Vn)-E_U
&=\frac{\bar U}{2}{\rm Tr}\,n-\bar U\,{\rm Tr}\,n^2-\frac{\bar U}{2}{\rm Tr}\,n+\frac{\bar U}{2}{\rm Tr}\,n^2\\
&=-\frac{\bar U}{2}{\rm Tr}\,n^2 ,
\end{aligned}
\]

so that

\[
E=\sum_i f_i\varepsilon_i+\frac{\bar U}{2}{\rm Tr}\,n^2 .
\]

In the uncoupled model the penalty changes the band sum by \(-0.20\) Ry. One localized electron gives \({\rm Tr}\,n^2=1\), so the correction is \(+0.20\) Ry and the total energy does not change. In a DFT code this correction comes in addition to the usual Hartree and exchange-correlation corrections to the band sum.

The levels do have a meaning as derivatives. Change one occupation \(f_i\) and let the orbitals relax:

\[
dE={\rm Tr}[(H+\hat V)d\rho]
=\varepsilon_i\,df_i+\sum_j f_j\varepsilon_j\,d\langle\psi_j|\psi_j\rangle=\varepsilon_i\,df_i .
\]

The orbital terms vanish because the norms are fixed. In the model with ligand coupling 0.10 Ry and \(f=0.9\) in the upper occupied orbital, the numerical derivative and the level are both \(-0.2591\) Ry.

For a contained orbital at fixed \(H\), integrating the level over a whole electron gives

\[
\int_0^1\left[\varepsilon_i^0+\bar U\left(\tfrac12-f\right)\right]df=\varepsilon_i^0 .
\]

The energy difference between the two integer occupations is thus untouched, although the level moves by \(+\bar U/2\) at \(f=0\) and by \(-\bar U/2\) at \(f=1\). For such an orbital, the penalty changes the curvature of the energy between integers by \(-\bar U\).

## 6. Orbitals that are partly localized

For a nondegenerate orbital that is not contained, the shift to first order in \(\hat V\) is

\[
\Delta\varepsilon_i=\langle\psi_i|\hat V|\psi_i\rangle
=\bar U\left[\frac{w_i}{2}-\langle\psi_i|P\rho P|\psi_i\rangle\right],
\qquad w_i=\langle\psi_i|P|\psi_i\rangle .
\]

The local weight \(w_i\) says how much of the orbital feels the potential; the second term is this weight times the mean filling of the part it occupies.

There is also a bound that does not rely on first order. Since \(0\le f_i\le1\), the eigenvalues of \(n\) lie between 0 and 1, and those of \(\hat V\) between \(-\bar U/2\) and \(+\bar U/2\). By the variational principle for ordered eigenvalues, no level of \(H+\hat V\), counted from below, is further than \(\bar U/2\) from the corresponding level of \(H\).

**One localized and one ligand orbital.** Let the filled combination have local weight \(\lambda\). The empty one has weight \(1-\lambda\), and \(n=\lambda\). The first-order shifts are

\[
\Delta\varepsilon_{\rm filled}=\bar U\lambda\left(\tfrac12-\lambda\right),\qquad
\Delta\varepsilon_{\rm empty}=\bar U(1-\lambda)\left(\tfrac12-\lambda\right),
\]

and the gap changes by their difference,

\[
\Delta_{\rm gap}=\bar U(1-2\lambda)\left(\tfrac12-\lambda\right)=2\bar U\left(\tfrac12-\lambda\right)^2 .
\]

This is \(\bar U/2\) at \(\lambda=0\) or 1, where one edge is localized, and zero for an equal mixture. In this two-orbital model a covalent gap is therefore opened less than an ionic one, at this order. The estimate needs a gap large compared with \(\bar U\). For degenerate orbitals with coupling \(t\) and \(s=2\sqrt{\lambda(1-\lambda)}\), the energy is \(-|t|s+\bar U s^2/8\) up to a constant, so the equal mixture \(s=1\) is the minimum only if \(2|t|\ge\bar U/2\). For a smaller gap the filled orbital polarizes and the gap opens to \(\bar U/2\).

## 7. What idempotency does and does not say

For integer occupations \(\rho^2=\rho\). Insert \(P+Q=1\), with \(Q=1-P\), between the two factors:

\[
P\rho P=P\rho(P+Q)\rho P=(P\rho P)^2+P\rho Q\rho P .
\]

As matrices in the localized set,

\[
n-n^2=P\rho Q\rho P .
\]

The defect measures density-matrix elements between the localized set and its surroundings. With fractional \(f_i\) the right-hand side gains the term \(P(\rho-\rho^2)P\), which is nonzero whenever a fractionally occupied orbital has some local weight.

Mixing among filled orbitals does not alter \(\rho\), and hence leaves no trace in \(n\). Let the ligand couple to \(a\) alone, with strength 0.15 Ry. Both mixed orbitals are filled, so \(\rho\) still projects on the space of \(a\) and \(L\), and \(n\) is idempotent. In that space \(\hat V=-(\bar U/2)|a\rangle\langle a|\), whose trace fixes the sum of the two shifts but not each one:

\[
-0.0215-0.1785=-0.2000\ {\rm Ry}.
\]

The first number belongs to the ligand-like level, the second to the mainly localized one. An idempotent \(n\) is thus not sufficient for a shift of \(-\bar U/2\) in a single level.

Nor is it necessary. Let the ligand couple to \(b\) alone with the same strength. Now filled and empty orbitals mix, and \({\rm Tr}(n-n^2)=0.0377\). Orbital \(a\) is still contained and moves by \(-0.2000\) Ry, while the empty level moves by \(+0.1784\) Ry.

## 8. Weak coupling to the ligand

Now let \(L\) couple with equal strength \(t\) to both original localized orbitals. The model has three orbitals, of which only \(\psi_b\) is empty, so \(\rho=1-|\psi_b\rangle\langle\psi_b|\) and

\[
P\rho P=P-P|\psi_b\rangle\langle\psi_b|P .
\]

The eigenvalues of \(n\) are therefore 1 and \(1-w_b\), and the defect is \({\rm Tr}(n-n^2)=w_b(1-w_b)\). For the first-order shifts we need

\[
\begin{aligned}
\langle\psi_b|P\rho P|\psi_b\rangle&=w_b-w_b^2,\\
\langle\psi_a|P\rho P|\psi_a\rangle&=w_a-|\langle\psi_a|P|\psi_b\rangle|^2 .
\end{aligned}
\]

Orthogonality gives \(\langle\psi_a|P|\psi_b\rangle=-\langle\psi_a|L\rangle\langle L|\psi_b\rangle\), whose squared magnitude is \((1-w_a)(1-w_b)\). Hence

\[
\begin{aligned}
\Delta\varepsilon_a&=\bar U\left[-\frac{w_a}{2}+(1-w_a)(1-w_b)\right],\\
\Delta\varepsilon_b&=\bar U\,w_b\left(w_b-\tfrac12\right).
\end{aligned}
\]

At \(t=0.10\) Ry the weights are \(w_a=0.9831\) and \(w_b=0.9721\). The defect is \(0.9721\times0.0279=0.0271\), and

\[
\begin{aligned}
\Delta\varepsilon_a&=0.40(-0.4916+0.0005)=-0.196\ {\rm Ry},\\
\Delta\varepsilon_b&=0.40\times0.9721\times0.4721=0.184\ {\rm Ry},
\end{aligned}
\]

in agreement with the direct evaluation of \(\langle\psi_i|\hat V|\psi_i\rangle\).

Write \(w_i=1-\delta_i\). To leading order,

\[
\Delta\varepsilon_a\simeq-\frac{\bar U}{2}(1-\delta_a),\qquad
\Delta\varepsilon_b\simeq+\frac{\bar U}{2}(1-3\delta_b).
\]

The empty level loses one part \(\delta_b\) because less of it feels the potential, and two more because its localized part is no longer empty. The filled level lacks the second effect at this order, since its mixing with \(L\) joins two filled orbitals. Perturbation theory gives ligand amplitudes proportional to \(t\), so \(\delta_i\propto t^2\).

At fixed \(n\), the full diagonalization also departs from \(\pm\bar U/2\) as \(t^2\). Reversing the sign of \(L\) changes \(t\) into \(-t\) without changing any level, so odd powers are absent. The same holds for the self-consistent solution that develops smoothly from \(t=0\). When \(t\) is doubled from 0.01 to 0.02 Ry, the departures grow by factors between 3.96 and 4.00 for all three kinds of shift.

At the larger coupling \(t=0.15\) Ry the shifts are, in Ry:

| Evaluation | filled \(a\) | empty \(b\) |
|---|---:|---:|
| first order | −0.194 | +0.166 |
| fixed \(n\) | −0.191 | +0.167 |
| self-consistent \(n\) | −0.190 | +0.175 |

Relative to 0.20 Ry, the self-consistent shifts fall short by about 5% for the filled level and 12% for the empty one.

Self-consistency brings the empty level closer to the limit. At leading order \(\delta_b\) is inversely proportional to the square of the distance between \(b\) and \(L\). The penalty raises this distance from \(0.1118+0.60=0.71\) Ry to \(0.3118+0.60=0.91\) Ry, which reduces \(\delta_b\) by the factor \((0.71/0.91)^2\approx0.6\). The localized part of \(b\) is then emptier, and its potential is closer to \(+\bar U/2\). These figures describe the model with \(H\) fixed; in a DFT calculation the response of \(H\) must be added.

## 9. Use in a calculation

To compare a computed shift with \(\pm\bar U/2\), inspect three quantities: the occupation \(f_i\), the local weight \(w_i\), and the eigenvalues of \(n\) for each spin. The weight cannot be replaced by the eigenvalues, as the filled–filled case shows. For a partly localized orbital the three quantities together need not fix the shift, even to first order. Evaluating \(\langle\psi_i|\hat V|\psi_i\rangle\) with the orbitals of the calculation without penalty gives the first-order shift at fixed \(H\). In a DFT calculation the response of \(H\) to the changed density is also linear in \(\bar U\), so it does not become negligible for small \(\bar U\), and for levels with little local weight it can outweigh this term. Even at fixed \(H\), the expectation value is a useful estimate only if the spacing between \(\psi_i\) and the other levels is large compared with the matrix elements of \(\hat V\) that connect them; for nearly degenerate levels \(\hat V\) must be diagonalized among them.

Both \(w_i\) and \(n\) depend on the chosen localized orbitals. The same \(\bar U\) used with a different \(P\) defines a different operator and can give different shifts. If the localized orbitals overlap one another, they must be orthonormalized before these formulas apply. With several correlated sites, \(w_i\) and \(n\) are taken for each site separately and the contributions to the shift are added. The numerical output below lists the remaining values for each coupling.

## Computed values

```
U = 0.45 Ry, J = 0.05 Ry, Ueff = 0.40 Ry
Ueff = 5.442 eV, Ueff/2 = 2.721 eV
local energies -0.10, 0.10 Ry
local mixing 0.05 Ry, ligand -0.60 Ry
eigenvalues of numerical V, one of three filled (Ry): [-0.2  0.2  0.2]
diagonal-only penalty, filled mixture: 0.1000 Ry
one orbital, E_U at f=1/2: 0.0500 Ry
slope at f=0: 0.2000 Ry, at f=1: -0.2000 Ry
shifts below: filled localized level, empty localized level
t=0 levels without penalty (Ry): [-0.6    -0.1118  0.1118]
t=0 levels with penalty (Ry): [-0.6    -0.3118  0.3118]
t=0 gap: 0.2236 -> 0.6236 Ry
t=0 band-sum change: -0.2000 Ry
t=0 total-energy change: 0.0000 Ry
t=0.00 Ry: n eigenvalues -0.0000, 1.0000; Tr(n-n^2) 0.0000
  E_U 0.0000 Ry; local weights 1.0000, 1.0000
  first-order shifts -0.2000, +0.2000 Ry
  fixed-n shifts -0.2000, +0.2000 Ry
  self-consistent-n shifts -0.2000, +0.2000 Ry
t=0.05 Ry: n eigenvalues 0.0071, 1.0000; Tr(n-n^2) 0.0071
  E_U 0.0014 Ry; local weights 0.9947, 0.9929
  first-order shifts -0.1989, +0.1958 Ry
  fixed-n shifts -0.1982, +0.1961 Ry
  self-consistent-n shifts -0.1982, +0.1971 Ry
t=0.10 Ry: n eigenvalues 0.0279, 1.0000; Tr(n-n^2) 0.0271
  E_U 0.0054 Ry; local weights 0.9831, 0.9721
  first-order shifts -0.1964, +0.1836 Ry
  fixed-n shifts -0.1943, +0.1846 Ry
  self-consistent-n shifts -0.1941, +0.1887 Ry
t=0.15 Ry: n eigenvalues 0.0598, 1.0000; Tr(n-n^2) 0.0563
  E_U 0.0113 Ry; local weights 0.9733, 0.9402
  first-order shifts -0.1940, +0.1655 Ry
  fixed-n shifts -0.1910, +0.1674 Ry
  self-consistent-n shifts -0.1903, +0.1752 Ry
departure ratio on doubling t, first: 3.967, 3.996
departure ratio on doubling t, frozen: 3.957, 3.997
departure ratio on doubling t, scf: 3.962, 4.000
special coupling 0.15 Ry in the next two cases
contained filled orbital: Tr(n-n^2) 0.0377
  fixed-n shifts -0.2000 (filled), +0.1784 (empty) Ry
filled-filled mixing: Tr(n-n^2) 0.0000
  fixed-n shifts -0.0215 (ligand-like), -0.1785 (localized) Ry
  their sum -0.2000 Ry
ligand-to-empty-localized gap opening: 0.2000 Ry
t=0.10 Ry, f=0.9: dE/df -0.25910, level -0.25910 Ry
```
